# Why a graded effective mass must also exert a force

## Question

I am setting up the Boltzmann equation for electrons in a graded semiconductor alloy. The band edge $E_c(x)$ and the effective mass $m(x)$ both depend on position. I put the local mass into the velocity, $v=\hbar k_x/m(x)$, and used the band-edge slope as the force, $\hbar\dot k_x=-E_c'(x)$. My reasoning was that the mass describes how an electron responds to a force, so it should not create one.

As a check I inserted the equilibrium Fermi function at uniform temperature and uniform electrochemical potential. It does not stay put. Is the Fermi function wrong for a graded mass, is the equation wrong, or should I write the drift term as $\partial_x(vf)$ instead of $v\,\partial_xf$? And does it matter in a gently graded layer?

## Answer

The Fermi function is right and the force is incomplete. Kinetic energy at fixed wavevector depends on position when the mass does, and its gradient is a force like any other energy gradient. Moving $v$ inside the derivative changes the error without removing it.

### The force

Take one parabolic, isotropic band, with an energy that varies slowly over an electron wavelength:

$$H(x,\mathbf k)=E_c(x)+T,\qquad T=\frac{\hbar^2(k_x^2+k_\perp^2)}{2m(x)} .$$

Here $E_c$ includes the electrostatic energy, and $T$ is kinetic energy, not temperature. I write $\theta$ for the thermal energy (Boltzmann's constant times temperature), a prime on $E_c$, $m$ or $\mu$ for $d/dx$, and $g=m'/m$. Since $T\propto 1/m$ at fixed $\mathbf k$,

$$\left.\frac{\partial T}{\partial x}\right|_{\mathbf k}=-\frac{m'}{m}\,T=-gT .$$

Hamilton's equations then give

$$\dot x=\frac1\hbar\frac{\partial H}{\partial k_x}=\frac{\hbar k_x}{m}=v,\qquad
\hbar\dot k_x=-\frac{\partial H}{\partial x}=-E_c'+gT\equiv F .$$

The velocity and the force come from the same $H$, so the mass cannot be graded in one and constant in the other. The extra force $gT$ points towards heavier mass, where the same $\mathbf k$ costs less energy. It contains the whole kinetic energy, including the transverse part.

A wave packet shows the same force without the semiclassical equations. Set $\hbar=1$, take a flat band edge and $m=e^{gx}$, and use the Hermitian Hamiltonian $\hat H=\tfrac12\hat p\,e^{-gx}\hat p$. Because $[e^{-gx},\hat p]=i\,\partial_x e^{-gx}=-ig\,e^{-gx}$,

$$\frac{d\langle \hat p\rangle}{dt}=i\langle[\hat H,\hat p]\rangle
=\frac i2\langle \hat p\,(-ig\,e^{-gx})\,\hat p\rangle=g\langle\hat H\rangle .$$

With $g=0.01$, initial $k=2$ and time 10, the classical estimate is $\Delta k=0.01\times(2^2/2)\times10=0.2$. Numerical propagation of a Gaussian packet gives 0.2007. The small excess arises because the packet's spread in $x$ and $k$ makes $\langle\hat H\rangle$ slightly larger than $k^2/2$ at its centre. With the force $-E_c'$ alone, $k$ would not change.

### Equilibrium with the full force

The Boltzmann equation is

$$\frac{\partial f}{\partial t}=-v\frac{\partial f}{\partial x}-\frac F\hbar\frac{\partial f}{\partial k_x}+C[f].$$

Let $f_0=[1+e^{(H-\mu)/\theta}]^{-1}$ with $\mu$ and $\theta$ uniform, and let $f_0'=\partial f_0/\partial H=-f_0(1-f_0)/\theta$. The chain rule gives

$$\frac{\partial f_0}{\partial x}=f_0'\,(E_c'-gT),\qquad
\frac{\partial f_0}{\partial k_x}=f_0'\,\hbar v .$$

The drift terms therefore add up to

$$-vf_0'(E_c'-gT)-(-E_c'+gT)\,vf_0'=0 .$$

Collisions vanish separately. Consider phonon transitions at one position between states $a$ and $b$ with $E_a=E_b+\hbar\omega$, and let $N$ be the equilibrium phonon number. The ratio of emission to absorption is

$$\frac{(N+1)f_a(1-f_b)}{N f_b(1-f_a)}
=e^{\hbar\omega/\theta}\,e^{-(E_a-E_b)/\theta}=1,$$

because $(N+1)/N=e^{\hbar\omega/\theta}$ and $f/(1-f)=e^{-(E-\mu)/\theta}$. Elastic scattering is the case $E_a=E_b$, where equal occupations balance. So $f_0$ is stationary.

### Equilibrium with the mass force omitted

Now keep $v=\hbar k_x/m(x)$ but set $F=-E_c'$. The function $f_0$ still has the same position dependence, so

$$\left.\frac{\partial f_0}{\partial t}\right|_{\rm trunc}
=-vf_0'(E_c'-gT)+E_c'\,vf_0'
=v\,T\,\frac{m'}{m}\,f_0' .$$

This vanishes where $m'=0$ or $k_x=0$, but not at a general state. Collisions cannot compensate, because they already give zero on $f_0$.

Along a truncated trajectory the energy is not conserved:

$$\dot H=v(E_c'-gT)+\dot k_x\,\hbar v=v(E_c'-gT)-vE_c'=-g\,vT .$$

An electron moving towards heavier mass loses energy to nothing, and one moving back gains it. The equation carries occupations to energies where they do not belong.

The truncated equation can have other collisionless stationary solutions. With a flat band edge, $\mathbf k$ is conserved and any $f(\mathbf k)$ is stationary. With a sloping edge, $\hbar^2k_x^2/2+\int mE_c'\,dx$ is conserved, since its time derivative is $-\hbar k_xE_c'+mE_c'v=0$. These solutions do not rescue the equation. Collisions with phonons that have a spread of energies and a uniform temperature vanish only on a Fermi function of $H$ with that same $\theta$, though $\mu$ may still vary with $x$. The truncated drift then gives the rate $vf_0'(gT+\mu')$, which cannot vanish for every $T$ unless $g=0$.

### The false current

The false rate is odd in $k_x$, so it does not change the density at first. It does start a current. Write $\int_k=2\int d^3k/(2\pi)^3$, including spin, and define the particle current $j=\int_k vf$, the density $n=\int_k f_0$ and the kinetic energy density $u=\int_k Tf_0$. Then

$$\frac{\partial j}{\partial t}=g\int_k v^2\,T f_0' .$$

In an isotropic band the angular average of $v^2$ (the $x$ component squared) is $2T/3m$. The density of states is $A\,T^{1/2}$, with $A$ independent of $T$. Integrating by parts, with vanishing boundary terms,

$$\frac{\partial j}{\partial t}
=\frac{2g}{3m}A\int_0^\infty T^{5/2}f_0'\,dT
=-\frac{2g}{3m}\,\frac52\,A\int_0^\infty T^{3/2}f_0\,dT
=-\frac{5g}{3m}\,u .$$

To read this as a force, compare it with a uniform force $\Phi$ acting on $f_0$. That force adds the rate $-\Phi vf_0'$. The same integration gives

$$\int_k v^2f_0'=\frac{2}{3m}A\int_0^\infty T^{3/2}f_0'\,dT=-\frac nm ,$$

so $\partial j/\partial t=n\Phi/m$. The omission therefore acts on the current like

$$\Phi=-\frac53\,\frac un\,\frac{m'}{m}.$$

At low density $u/n=\tfrac32\theta$ and $\Phi=-\tfrac52\theta g$. At zero temperature $u/n=\tfrac35E_F$, with $E_F$ measured from the band edge, and $\Phi=-E_Fg$. The false force then survives without any thermal energy, because $f_0'$ is concentrated at the Fermi surface, where $T=E_F$.

### Does $\partial_x(vf)$ help?

For the complete equation the two forms agree, because the flow in phase space has no divergence:

$$\frac{\partial v}{\partial x}+\frac1\hbar\frac{\partial F}{\partial k_x}
=-gv+\frac1\hbar\,g\hbar v=0 .$$

Here $\partial T/\partial k_x=\hbar v$ was used. Omitting $gT$ removes the second term, so the two truncated equations differ. With $-\partial_x(vf)$ in place of $-v\,\partial_xf$, the rate gains $-f_0\,\partial v/\partial x=+gvf_0$:

$$\left.\frac{\partial f_0}{\partial t}\right|_{\rm trunc,\,cons}
=g\,v\,(f_0+Tf_0') .$$

This is still nonzero at a general state. Since $\int_k v^2f_0=2u/3m$, the current now grows at $(-\tfrac53+\tfrac23)gu/m=-gu/m$. The equivalent force is $-gu/n$, minus the average of the force that was left out.

The conservative form does keep the particle number. Your form does not. Integrating $-v\,\partial_xf$ over $\mathbf k$ and using $\partial v/\partial x=-gv$,

$$\frac{\partial n}{\partial t}=-\int_k v\frac{\partial f}{\partial x}
=-\frac{\partial j}{\partial x}+\int_k f\frac{\partial v}{\partial x}
=-\frac{\partial j}{\partial x}-gj .$$

The last term is a false source or sink whenever a current flows. It is absent from the initial response of $f_0$ because $j=0$ there.

### The average force can vanish while the force matters

Multiply the complete equation, in its conservative form, by $\hbar k_x$ and integrate. The force term, integrated by parts, gives $\int_kFf_0=-nE_c'+gu$. The flux term gives the gradient of $\int_k\hbar k_xvf_0=2u/3$. In equilibrium,

$$\frac{d}{dx}\left(\frac{2u}{3}\right)=-nE_c'+gu .$$

The left side is the pressure gradient. Suppose doping holds $n$ uniform at low density. Then $u=\tfrac32n\theta$ is uniform, and

$$E_c'=\frac32\,\theta g .$$

The band edge rises towards the heavier mass, where the density of states is larger, and its force cancels the mean mass force. It is tempting to conclude that both may be dropped. They may not, because the cancellation holds for the mean and not for each state:

$$F=g\left(T-\tfrac32\theta\right).$$

Slow electrons gain momentum $\hbar k_x$ towards lighter mass and fast ones towards heavier mass. The velocity also changes through the mass, $\dot v=F/m-gv^2$, so averaged over directions electrons accelerate towards heavier mass only for $T>\tfrac92\theta$. If both forces are dropped from your form of the equation, the rate on $f_0$ is $-v\,\partial_xf_0=g\,vf_0'(T-\tfrac32\theta)$. The equivalent force is then $-\tfrac52\theta g+\tfrac32\theta g=-\theta g$, which is smaller than before but not zero.

### A graded AlGaAs layer

Take n-type AlGaAs at 300 K, with the Al fraction rising from 0 to about 0.15 across 1000 nm. Rough masses at the two ends are 0.067 and 0.0795 $m_0$. Let $\ln m$ be linear in $x$, so that

$$g=\frac{\ln(0.0795/0.067)}{1000\ \text{nm}}=1.711\times10^{-4}\ \text{nm}^{-1}.$$

The density is uniform at $10^{17}\ \text{cm}^{-3}$, and $\theta=25.85$ meV. Fermi statistics give a mean kinetic energy of 40.16 meV in the middle, slightly above $\tfrac32\theta$.

The band edge rises by 7.1 meV across the layer. In the middle its force is $-7.10\ \mu$eV/nm, and the mean mass force is $1.711\times10^{-4}\times40.16$ meV/nm $=+6.87\ \mu$eV/nm. They do not cancel completely because the gas is slightly degenerate: at fixed density the heavier side is less degenerate, so the pressure falls towards it.

Now follow one state in the middle with $k_\perp=0$, $T=\theta$ and $k_x>0$. Its velocity is 353 nm/ps and its occupation is $f_0=0.0739$. The truncated equation gives

$$\frac{\partial f_0}{\partial t}=-v\,g\,f_0(1-f_0)
=-353\times1.711\times10^{-4}\times0.0739\times0.9261\ \text{ps}^{-1}
=-0.00413\ \text{ps}^{-1}.$$

Tracing truncated trajectories numerically gives the same rate. After 1 ps without collisions, $f$ has fallen to 0.0693, a change of $-6.2\%$. The initial rate alone would give $-5.6\%$. The difference arises because the electrons arriving at this state come from smaller $x$, where the mass is smaller and $k_x$ was larger, so the false energy loss $gvT$ was greater. With the full force, $f$ remains 0.0739.

The equivalent force is

$$\Phi=-\frac53\times40.16\ \text{meV}\times1.711\times10^{-4}\ \text{nm}^{-1}
=-11.45\ \mu\text{eV/nm},$$

which corresponds to a field of magnitude 0.114 kV/cm.

### What a transport calculation would report

Let $C[f]=-(f-f_0)/\tau$ with constant $\tau$. To leading order in mean free path over mass-grading length, the steady correction is $\tau$ times the false rate, so

$$j=-\frac{5\tau g u}{3m}=\frac{n\tau}{m}\,\Phi .$$

A current flows at uniform temperature and electrochemical potential. Electrons drift towards the lighter mass. With a rough mobility of 3500 cm²/Vs, the electrical current density has magnitude

$$e\,n\times3500\ \tfrac{\text{cm}^2}{\text{Vs}}\times114.5\ \tfrac{\text{V}}{\text{cm}}
=6.4\ \text{kA/cm}^2 .$$

To stop this current the truncated model needs a gradient of $\mu$. Such a gradient adds $-f_0'\mu'$ to $\partial f_0/\partial x$, so the drift rate becomes $vf_0'(gT+\mu')$. By the two integrals above, its current vanishes when

$$\mu'=-\frac53\,\frac un\,g .$$

Integrated across the layer, this gives a false open-circuit voltage of 11.5 mV. The low-density law $\tfrac52(\theta/e)\ln(m_R/m_L)$, with $m_L$ and $m_R$ the end masses, gives 11.1 mV. At leading order and low density the voltage depends on the end masses and not on the thickness, so gentler grading lowers the false field without lowering the false voltage.

The mobility corresponds to $\tau=0.145$ ps and a mean free path $\tau\sqrt{\theta/m}$ of 36 nm, or 0.0062 of the grading length $1/g$. Integrating the relaxation-time solution along truncated trajectories, with the grade extended beyond the layer and the band edge taken as straight, changes the leading current by $-0.003\%$. Keeping the slight curvature of the band edge roughly halves this, to about $-0.0015\%$. At a quarter of that path the printed correction is five times smaller, not sixteen times as a quadratic law would give. The time integral stops at $15\tau$ and so misses a fraction $16e^{-15}$, or 0.0005%, of the leading current. With that allowed for, the ratio is close to sixteen. This relaxation term does not conserve particles locally. In general that can change the density at second order in the grading, although the second-order change vanishes for constant $g$ at low, uniform density. The current is therefore a leading-order response and not a full device solution.

### How far the numbers carry over

The masses and mobility are rough values for this alloy, and a 1000 nm grade is gentle. Constant $\tau$ is the assumption that moves the voltage most among those estimated here. If $\tau\propto T^r$, the low-density balance has the extra weight $T^r$, and the factor $\tfrac52$ becomes

$$\frac{\int_0^\infty T^{5/2+r}e^{-T/\theta}dT}{\theta\int_0^\infty T^{3/2+r}e^{-T/\theta}dT}=\frac52+r .$$

For $r=-\tfrac12$, the simple acoustic-phonon law, the low-density voltage is $2\times25.85\times0.171=8.8$ mV. For $r=\tfrac32$, the simple ionized-impurity law, it is 17.7 mV. At the density used here the two values become 9.3 and 17.9 mV. Polar optical phonons, which matter in this alloy at 300 K, do not follow one power.

The other neglected effects are smaller:

- A rough nonparabolicity of 0.6 eV⁻¹, the same throughout the layer, lowers the false force by 5.6% at fixed density. In the alloy the nonparabolicity itself falls with Al content. A drop of about 0.085 eV⁻¹ across the layer, a two-band estimate, adds its own force and raises the reduction to about 10%.
- With a rough separation of 0.19 eV, the L valleys at the heavy end hold about 1.2% as many electrons as the central valley in the low-density limit, and about 1.3% at the density used here. The figure is exponentially sensitive to the separation, on which published band parameters differ: 0.153 eV would give about 5%.
- The leading correction from operator ordering, $\hbar^2(1/m)''/8$, is about 4 neV, negligible beside $\theta$.
- Inside the grade, the space charge needed to shape the band edge is less than 0.02% of the electron density. If the grade starts and stops abruptly, the density also deviates by a few percent close to the two ends.

In a grade only tens of nanometres thick, the mean free path is no longer small beside the layer. The local current and voltage estimates then lose their basis. At an abrupt junction the semiclassical force itself fails, and the electron wave must be matched across the interface. While the semiclassical description holds, the repair is the same for any thickness: use $\hbar\dot k_x=-E_c'+Tm'/m$. More generally, derive both velocity and force from one $H(x,\mathbf k)$; a nonparabolic band then gets its own mass force. The numerical output below lists the values used here.

## Numbers as computed

```
Temperature: 300 K
Thermal energy kT: 25.852 meV
Layer thickness: 1000 nm
Left mass (rough): 0.067 m0
Right mass (rough): 0.0795 m0
Middle mass: 0.072983 m0
ln(right mass / left mass): 0.17106
Relative mass gradient g: 0.00017106 1/nm
Electron density: 1e+17 cm^-3
Middle (mu-Ec)/kT: -1.5277
Band-edge rise across layer: 7.1062 meV
Middle band-edge force: -7.1049 ueV/nm
Middle mean mass force: 6.8697 ueV/nm
Mean kinetic energy: 40.158 meV
Test state kx (T=kT, k_perp=0): 0.22253 1/nm
Test state velocity: 352.99 nm/ps
Test state f0: 0.073941
False df0/dt, formula: -0.0041347 1/ps
False df0/dt, traced trajectories: -0.0041347 1/ps
f after 1 ps, full force: 0.073941
f after 1 ps, mass force omitted: 0.069335
Relative false change after 1 ps: -6.2295 %
Largest full/truncated rate ratio: 8.7e-09
Advective false force / (g kT): -2.589
Conservative false force / (g kT): -1.5534
Advective equivalent field magnitude: 0.11449 kV/cm
False open-circuit voltage: 11.45 mV
Low-density voltage law: 11.056 mV
Mobility (rough): 3500 cm2/Vs
Relaxation time: 0.14523 ps
Mean free path tau*sqrt(kT/m): 36.251 nm
Mean free path times g: 0.0062012
Leading-order false current magnitude: 6.4204 kA/cm2
Finite-path current correction: -0.00332 %
Same correction at one quarter path: -0.000666 %
Current left at false open circuit: 0.0218 %
Wave packet initial k (dimensionless): 2
Wave packet mass gradient (dimensionless): 0.01
Wave packet time (dimensionless): 10
Wave packet change of k, quantum: 0.20071
Wave packet change of k, mass force: 0.2
Nonparabolicity alpha (rough): 0.6 1/eV
Nonparabolic change of false force: -5.57 %
L-valley separation at right (rough): 0.19 eV
L-valley density mass (rough): 0.56 m0
L/Gamma population at right, low density: 1.2 %
Largest quantum ordering energy: 4.16 neV
Affinity change (rough): 0.12 eV
Relative permittivity (rough): 12.9
Neutrality error, relative density: 0.0159 %
```
